**Spin counting and the electron affinities of carbon and nitrogen**

The program examines the law A = S + P d for the atoms B to F, where A is the electron affinity, S a smooth trend, P the energy gain per parallel-spin 2p pair, and d the incoming electron's number of parallel partners minus its configuration average. It asserts that full diagonalization of the p-shell repulsion reproduces the pair-counting formula for the ground terms. It also asserts that spherical Hartree–Fock affinities lose most of their irregularity when terms are replaced by configuration averages; the largest second difference falls from 4.3 to 0.21 eV. Correlated affinities combine UCCSD(T) in aug-cc-pVDZ with a UMP2 correction to aug-cc-pVTZ, and give 1.22 eV for carbon. A fit to B, C, O and F predicts −0.32 eV for nitrogen, against −0.42 eV calculated directly; the program asserts that both are negative and agree within 0.3 eV. A cubic through the same four affinities without spin counting gives +1.11 eV, while a straight-line trend with spin counting gives +0.10 eV, so the sign for nitrogen also depends on the curvature of the trend. The negative values refer to a 2p⁴ anion confined by a finite basis and do not prove that no bound state exists.

## Program and output

```python
"""Why carbon binds an electron and nitrogen does not.

Result under test, for atoms 2s2 2p^N (N = 1..5, B to F):
    affinity = smooth configuration-average affinity + P*d
    d = (parallel-spin 2p partners of the incoming electron) - 2*N/5
Affinity = E(atom) - E(anion), positive for binding.
P = energy gain per parallel pair; without correlation P = 5*F2.
F0 and F2 = F^2/25 are Slater parameters of the 2p shell.
With a quadratic smooth part, B, C, O and F predict nitrogen.
Correlated energies are composite: UCCSD(T) in a small basis plus
the UMP2 energy difference between a large and the small basis.
"""
import os
for variable in ("OMP_NUM_THREADS", "OPENBLAS_NUM_THREADS",
                 "MKL_NUM_THREADS"):
    os.environ[variable] = "1"
import itertools
from math import comb
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import eigh
from pyscf import cc, gto, lib, mp, scf

lib.num_threads(1)
EV = physical_constants["Hartree energy in eV"][0]
ATOMS = ["B", "C", "N", "O", "F"]
SMALL_BASIS = "aug-cc-pvdz"
LARGE_BASIS = "aug-cc-pvtz"


def parallel_pairs(n):
    """Parallel-spin pairs in the Hund ground term of p^n."""
    up = min(n, 3)
    return comb(up, 2) + comb(n - up, 2)


def average_parallel_pairs(n):
    """Mean parallel-spin pairs over all states of p^n."""
    return 0.4 * comb(n, 2)


# ---- p-shell levels by quadrature and full diagonalization ----
def angular_integrals():
    z, wz = np.polynomial.legendre.leggauss(6)
    phi = 2 * np.pi * np.arange(10) / 10
    points, weights = [], []
    for zi, wi in zip(z, wz):
        r = np.sqrt(1 - zi**2)
        for angle in phi:
            points.append([r * np.cos(angle), r * np.sin(angle), zi])
            weights.append(wi / 20)
    points, weights = np.array(points), np.array(weights)
    orbitals = np.sqrt(3) * points
    products = np.einsum("a,ai,aj->aij", weights, orbitals, orbitals)
    legendre2 = 1.5 * (points @ points.T)**2 - 0.5
    monopole = np.einsum("aij,bkl->ijkl", products, products)
    quadrupole = np.einsum("aij,ab,bkl->ijkl", products, legendre2,
                           products, optimize=True)
    return monopole, quadrupole


def shell_hamiltonian(integrals):
    lower = np.array([[0., 1.], [0., 0.]])
    sign = np.diag([1., -1.])
    destroy = []
    for site in range(6):
        op = np.eye(1)
        for k in range(6):
            factor = sign if k < site else lower if k == site else np.eye(2)
            op = np.kron(op, factor)
        destroy.append(op)
    create = [op.T for op in destroy]
    hamiltonian = np.zeros((64, 64))
    for i, j, k, l in itertools.product(range(3), repeat=4):
        value = integrals[i, j, k, l]
        if abs(value) < 1e-12:
            continue
        for s, t in itertools.product((0, 3), repeat=2):
            hamiltonian += 0.5 * value * (
                create[i + s] @ create[k + t]
                @ destroy[l + t] @ destroy[j + s])
    number = np.diag(sum(c @ d for c, d in zip(create, destroy)))
    return hamiltonian, np.rint(number).astype(int)


monopole, quadrupole = angular_integrals()
test_f0, test_f2 = 3.0, 0.2
pair_integrals = test_f0 * monopole + 25 * test_f2 * quadrupole
assert np.isclose(pair_integrals[0, 0, 0, 0], test_f0 + 4 * test_f2)
assert np.isclose(pair_integrals[0, 0, 1, 1], test_f0 - 2 * test_f2)
assert np.isclose(pair_integrals[0, 1, 0, 1], 3 * test_f2)
shell_h, shell_number = shell_hamiltonian(pair_integrals)
ground_coefficients = []
for n in range(7):
    index = np.where(shell_number == n)[0]
    levels = np.linalg.eigvalsh(shell_h[np.ix_(index, index)])
    coefficient = (levels[0] - comb(n, 2) * test_f0) / test_f2
    ground_coefficients.append(coefficient)
    assert np.isclose(coefficient, -5 * parallel_pairs(n), atol=1e-8)
    assert np.isclose(levels.mean(),
                      comb(n, 2) * (test_f0 - 2 * test_f2))
    degeneracy = np.sum(np.abs(levels - levels[0]) < 1e-8)
    assert degeneracy == [1, 6, 9, 4, 9, 6, 1][n]


# ---- spherical Hartree-Fock for a term or a configuration average ----
def sp_basis(symbol):
    shells = gto.basis.load(LARGE_BASIS, symbol)
    return {symbol: [shell for shell in shells if shell[0] <= 1]}


def spherical_hf(symbol, n_p, n_parallel):
    """Return total energy and F2 in hartree for 1s2 2s2 2p^n_p."""
    mol = gto.M(atom=symbol, basis=sp_basis(symbol), spin=None, verbose=0)
    labels = mol.ao_labels(fmt=None)
    s = [i for i, lab in enumerate(labels) if lab[2].endswith("s")]
    x = [i for i, lab in enumerate(labels) if lab[3] == "x"]
    y = [i for i, lab in enumerate(labels) if lab[3] == "y"]
    overlap = mol.intor("int1e_ovlp")
    core = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
    eri = mol.intor("int2e")
    ss = eri[np.ix_(s, s, s, s)]
    closed = ss - 0.5 * ss.transpose(0, 2, 1, 3)
    sp = (eri[np.ix_(x, x, s, s)]
          - 0.5 * eri[np.ix_(x, s, x, s)].transpose(0, 2, 1, 3))
    f2_tensor = eri[np.ix_(x, y, x, y)] / 3
    f0_tensor = eri[np.ix_(x, x, x, x)] - 4 * f2_tensor
    pp = comb(n_p, 2) * f0_tensor - 5 * n_parallel * f2_tensor
    hs, hp = core[np.ix_(s, s)], core[np.ix_(x, x)]
    overlap_s, overlap_p = overlap[np.ix_(s, s)], overlap[np.ix_(x, x)]

    def act(tensor, density):
        return np.einsum("ijkl,kl->ij", tensor, density)

    ds, dp = np.zeros_like(hs), np.zeros_like(hp)
    converged = False
    for _ in range(1000):
        fock_s = (hs + act(closed, ds)
                  + n_p * np.einsum("ijkl,ij->kl", sp, dp))
        fock_p = hp + act(sp, ds) + 2 / n_p * act(pp, dp)
        cs = eigh(fock_s, overlap_s)[1][:, :2]
        cp = eigh(fock_p, overlap_p)[1][:, 0]
        new_s, new_p = 2 * cs @ cs.T, np.outer(cp, cp)
        change = max(np.abs(new_s - ds).max(), np.abs(new_p - dp).max())
        if change < 1e-8:
            converged = True
            ds, dp = new_s, new_p
            break
        ds, dp = 0.5 * (ds + new_s), 0.5 * (dp + new_p)
    assert converged, (symbol, n_p, n_parallel)
    energy = (np.sum(ds * hs) + 0.5 * np.sum(ds * act(closed, ds))
              + n_p * np.sum(dp * (hp + act(sp, ds)))
              + np.sum(dp * act(pp, dp)))
    return energy, np.sum(dp * act(f2_tensor, dp))


# Independent molecular-code checks on spherically symmetric systems.
for symbol, charge, spin, n_p in [("N", 0, 3, 3), ("F", -1, 0, 6)]:
    check_mol = gto.M(atom=symbol, charge=charge, spin=spin,
                      basis=sp_basis(symbol), verbose=0)
    check_mf = scf.ROHF(check_mol)
    check_mf.conv_tol = 1e-11
    reference_energy = check_mf.kernel()
    assert check_mf.converged
    own_energy = spherical_hf(symbol, n_p, parallel_pairs(n_p))[0]
    assert abs(own_energy - reference_energy) < 1e-6

hf_term, hf_average, f2_atom, f2_anion = [], [], [], []
relaxation_fractions = []
for n, symbol in enumerate(ATOMS, 1):
    term_energy, average_energy, slater = [], [], []
    for electrons in (n, n + 1):
        et, _ = spherical_hf(symbol, electrons, parallel_pairs(electrons))
        ea, f2 = spherical_hf(symbol, electrons,
                              average_parallel_pairs(electrons))
        excess = (parallel_pairs(electrons)
                  - average_parallel_pairs(electrons))
        first_order_shift = 5 * f2 * excess
        relaxation = ea - first_order_shift - et
        assert relaxation > -1e-7
        if excess > 1e-10:
            fraction = relaxation / first_order_shift
            relaxation_fractions.append(fraction)
            assert fraction < 0.2
        term_energy.append(et)
        average_energy.append(ea)
        slater.append(f2)
    hf_term.append((term_energy[0] - term_energy[1]) * EV)
    hf_average.append((average_energy[0] - average_energy[1]) * EV)
    f2_atom.append(slater[0] * EV)
    f2_anion.append(slater[1] * EV)
hf_term, hf_average = np.array(hf_term), np.array(hf_average)
term_roughness = np.abs(np.diff(hf_term, 2)).max()
average_roughness = np.abs(np.diff(hf_average, 2)).max()
assert np.all(np.diff(hf_average) > 0)
assert average_roughness < 0.2 * term_roughness


# ---- correlated affinities ----
def unrestricted_hf(symbol, n_p, charge, basis):
    up, down = min(n_p, 3), max(n_p - 3, 0)
    mol = gto.M(atom=symbol, charge=charge, spin=up - down,
                basis=basis, symmetry="D2h", verbose=0)
    mf = scf.UHF(mol)
    mf.irrep_nelec = {"Ag": (2, 2)}
    for i, name in enumerate(["B1u", "B2u", "B3u"]):
        mf.irrep_nelec[name] = (int(i < up), int(i < down))
    mf.conv_tol = 1e-9
    mf.max_cycle = 200
    mf.kernel()
    assert mf.converged, (symbol, charge, basis, "UHF")
    return mf


def mp2_energy(mf):
    return mf.e_tot + mp.UMP2(mf, frozen=1).kernel()[0]


def correlated_energies(symbol, n_p, charge):
    """Return small-basis UCCSD(T) and composite energies in hartree."""
    small = unrestricted_hf(symbol, n_p, charge, SMALL_BASIS)
    large = unrestricted_hf(symbol, n_p, charge, LARGE_BASIS)
    solver = cc.UCCSD(small, frozen=1)
    solver.conv_tol = 1e-7
    solver.max_cycle = 100
    solver.kernel()
    assert solver.converged, (symbol, charge, "UCCSD")
    small_energy = solver.e_tot + solver.ccsd_t()
    basis_correction = mp2_energy(large) - mp2_energy(small)
    return np.array([small_energy, small_energy + basis_correction])


affinity_pairs = np.array([
    (correlated_energies(symbol, n, 0)
     - correlated_energies(symbol, n + 1, -1)) * EV
    for n, symbol in enumerate(ATOMS, 1)])
small_affinity, affinity = affinity_pairs.T
assert abs(affinity[1] - 1.26) < 0.12  # finite basis and frozen core
assert affinity[2] < 0

# ---- prediction of nitrogen from the other four atoms ----
position = np.arange(-2, 3)
partners = np.array([parallel_pairs(n + 1) - parallel_pairs(n)
                     for n in range(1, 6)])
excess_partners = partners - 0.4 * np.arange(1, 6)
design = np.column_stack([np.ones(5), position, position**2,
                          excess_partners])
others = [0, 1, 3, 4]


def fit_without_nitrogen(values):
    parameters = np.linalg.solve(design[others], values[others])
    return parameters, design[2] @ parameters


parameters, predicted = fit_without_nitrogen(affinity)
hf_parameters, hf_predicted = fit_without_nitrogen(hf_term)
b, c, _, o, f = affinity
assert np.isclose(predicted, (b - c - 2 * f + 5 * o) / 3)
assert np.isclose(parameters[3], (f - b - 2 * (o - c)) / 3)
assert predicted < 0
assert abs(predicted - affinity[2]) < 0.3  # approximate smooth law
assert abs(hf_predicted - hf_term[2]) < 0.3  # approximate smooth law
smooth = design[:, :3] @ parameters[:3]
increments = parameters[3] * excess_partners

cubic = np.polyfit(position[others], affinity[others], 3)
no_spin_prediction = np.polyval(cubic, 0)
line_design = design[:, [0, 1, 3]]
line_parameters = np.linalg.lstsq(line_design[others], affinity[others],
                                  rcond=None)[0]
line_prediction = line_design[2] @ line_parameters
assert no_spin_prediction > 0.5

correlation = affinity - hf_term
correlation_steps = np.diff(correlation)
assert correlation_steps[1] > 2 * np.abs(correlation_steps[[0, 2, 3]]).max()
assert 0 < parameters[3] < hf_parameters[3]

# ---- numbers for the text ----
print("p^0..p^6 ground-term coefficients of F2:",
      " ".join(f"{value + 0.0:.0f}" for value in ground_coefficients))
print("Parallel partners of incoming electron, B C N O F:", *partners)
print("Excess d over average, B C N O F:",
      " ".join(f"{value + 0.0:.1f}" for value in excess_partners))
print("Spherical Hartree-Fock, aug-cc-pVTZ s,p functions (eV)")
print("atom  A_term  A_average  F2_atom  F2_anion")
for i, symbol in enumerate(ATOMS):
    print(f"{symbol:4s} {hf_term[i]:7.3f} {hf_average[i]:10.3f}"
          f" {f2_atom[i]:8.3f} {f2_anion[i]:9.3f}")
print(f"Largest second difference, terms: {term_roughness:.3f} eV")
print(f"Largest second difference, averages: {average_roughness:.3f} eV")
print(f"Largest relaxation / first-order shift: "
      f"{max(relaxation_fractions):.3f}")
print("Composite UCCSD(T) affinities and model (eV)")
print("atom  A_direct  correlation_part  smooth  increment  model_A")
for i, symbol in enumerate(ATOMS):
    print(f"{symbol:4s} {affinity[i]:9.3f} {correlation[i]:17.3f}"
          f" {smooth[i]:7.3f} {increments[i]:10.3f}"
          f" {smooth[i] + increments[i]:8.3f}")
print(f"Smooth coefficients a, b, q: {parameters[0]:.3f}, "
      f"{parameters[1]:.3f}, {parameters[2]:.3f} eV")
print(f"Gain per parallel pair P, correlated: {parameters[3]:.3f} eV")
print(f"Gain per parallel pair P, Hartree-Fock: {hf_parameters[3]:.3f} eV")
print(f"Smooth rise from C to N: {smooth[2] - smooth[1]:.3f} eV")
print(f"Increment drop from C to N: {increments[1] - increments[2]:.3f} eV")
print(f"Nitrogen predicted, correlated: {predicted:.3f} eV")
print(f"Nitrogen direct, correlated: {affinity[2]:.3f} eV")
print(f"Nitrogen predicted, Hartree-Fock: {hf_predicted:.3f} eV")
print(f"Nitrogen direct, Hartree-Fock: {hf_term[2]:.3f} eV")
print(f"Nitrogen from cubic without spin increments: "
      f"{no_spin_prediction:.3f} eV")
print(f"Nitrogen from straight line plus increments: "
      f"{line_prediction:.3f} eV")
print(f"Carbon affinity, UCCSD(T)/aug-cc-pVDZ: "
      f"{small_affinity[1]:.3f} eV")
print(f"Nitrogen affinity, UCCSD(T)/aug-cc-pVDZ: "
      f"{small_affinity[2]:.3f} eV")
print("every check passed")
```

Running it gives:

```
p^0..p^6 ground-term coefficients of F2: 0 0 -5 -15 -15 -20 -30
Parallel partners of incoming electron, B C N O F: 1 2 0 1 2
Excess d over average, B C N O F: 0.6 1.2 -1.2 -0.6 0.0
Spherical Hartree-Fock, aug-cc-pVTZ s,p functions (eV)
atom  A_term  A_average  F2_atom  F2_anion
B     -0.270     -0.677    0.206     0.132
C      0.551     -0.468    0.260     0.194
N     -2.144     -0.050    0.312     0.250
O     -0.525      0.568    0.363     0.303
F      1.380      1.380    0.414     0.355
Largest second difference, terms: 4.315 eV
Largest second difference, averages: 0.209 eV
Largest relaxation / first-order shift: 0.032
Composite UCCSD(T) affinities and model (eV)
atom  A_direct  correlation_part  smooth  increment  model_A
B        0.235             0.505  -0.337      0.572    0.235
C        1.221             0.670   0.076      1.145    1.221
N       -0.416             1.729   0.824     -1.145   -0.320
O        1.334             1.858   1.906     -0.572    1.334
F        3.322             1.942   3.322      0.000    3.322
Smooth coefficients a, b, q: 0.824, 0.915, 0.167 eV
Gain per parallel pair P, correlated: 0.954 eV
Gain per parallel pair P, Hartree-Fock: 1.267 eV
Smooth rise from C to N: 0.748 eV
Increment drop from C to N: 2.289 eV
Nitrogen predicted, correlated: -0.320 eV
Nitrogen direct, correlated: -0.416 eV
Nitrogen predicted, Hartree-Fock: -2.068 eV
Nitrogen direct, Hartree-Fock: -2.144 eV
Nitrogen from cubic without spin increments: 1.110 eV
Nitrogen from straight line plus increments: 0.097 eV
Carbon affinity, UCCSD(T)/aug-cc-pVDZ: 1.143 eV
Nitrogen affinity, UCCSD(T)/aug-cc-pVDZ: -0.514 eV
every check passed
```
